# Designing a Time-Domain Calculation of Multimode Defect Luminescence

A calculation of defect luminescence can guide the choice of a filter: collect a few nanometres around the zero-phonon line, or the whole phonon sideband. The choice hangs on the fraction of light in the line and on the shape of the sideband. In the model below the fraction has a closed formula, but the shape comes from a numerical transform, and that needs a decision of its own: how finely and for how long to sample a function of time. A poor decision can leave the area of the spectrum equal to one while its mean is wrong by more than 100 meV. The scheme below is built from the failures that it has to avoid.

## The quantity to be computed

Let the excited electronic state have its equilibrium at $Q_k=0$ in every mass-weighted normal coordinate, and the ground state at $Q_k=\Delta Q_k$. Assume harmonic modes, the same modes and angular frequencies $\omega_k$ in both states, a constant transition dipole (the Condon approximation), and thermal vibrations in the excited state before emission. The dimensionless coupling of mode $k$ is its Huang-Rhys factor,

$$S_k=\frac{\omega_k\Delta Q_k^2}{2\hbar},\qquad S(\varepsilon)=\sum_k S_k\,\delta(\varepsilon-\hbar\omega_k).$$

The second expression is the discrete spectral density that serves as input.

Write $E$ for the photon energy and $x=E_{\rm ZPL}-E$ for the energy left in the phonons. Emission from vibrational state $i$, with probability $p_i$, to state $f$ gives the lineshape

$$F_0(x)=\sum_{i,f}p_i\,|\langle f|i\rangle|^2\,\delta(x-\varepsilon_f+\varepsilon_i).$$

The energies $\varepsilon$ are measured from the lowest vibrational level of each electronic state. A positive $x$ means a photon redder than the zero-phonon line.

The naive scheme enumerates the final states. With six modes and zero to ten quanta in each there are $11^6\approx1.8$ million combinations, and every further mode multiplies the number by eleven. The modes are independent, however, and a Fourier transform turns their convolution into a product.

## From the sum over states to a product

Define $G(t)=\int F_0(x)e^{-ixt/\hbar}dx$. The delta function gives

$$G(t)=\sum_{i,f}p_i|\langle f|i\rangle|^2e^{-i(\varepsilon_f-\varepsilon_i)t/\hbar}
={\rm Tr}\!\left[\rho\,e^{iH_et/\hbar}e^{-iH_gt/\hbar}\right],$$

where $\rho$ is the thermal density operator of the excited state. The zero-point energies are equal and cancel. Both Hamiltonians are sums over modes, so $G$ is a product of single-mode factors.

For one mode, put $Q=\sqrt{\hbar/2\omega}\,(a+a^\dagger)$ and $g=\sqrt S$. Expanding $\tfrac12\omega^2(Q-\Delta Q)^2$ gives

$$H_e=\hbar\omega\left(a^\dagger a+\tfrac12\right),\qquad H_g=\hbar\omega\left[(a^\dagger-g)(a-g)+\tfrac12\right].$$

The linear terms agree because $\omega^2\Delta Q\sqrt{\hbar/2\omega}=\hbar\omega g$, and the constants because $\tfrac12\omega^2\Delta Q^2=\hbar\omega g^2$.

Let $D=e^{g(a^\dagger-a)}$. Since $[a^\dagger,a]=-1$, we have $DaD^\dagger=a-g$ and therefore $H_g=DH_eD^\dagger$. With $z=e^{i\omega t}$,

$$e^{iH_et/\hbar}e^{-iH_gt/\hbar}
=\left(e^{iH_et/\hbar}De^{-iH_et/\hbar}\right)D^\dagger=e^Ae^B,$$
$$A=g(za^\dagger-z^*a),\qquad B=-g(a^\dagger-a).$$

The commutator is a number:

$$[A,B]=-g^2[za^\dagger-z^*a,\;a^\dagger-a]=-g^2(z-z^*)=-2iS\sin\omega t.$$

Hence $e^Ae^B=e^{A+B}e^{[A,B]/2}$, with $A+B=\eta a^\dagger-\eta^*a$ and $\eta=g(z-1)$.

The thermal average of $e^{A+B}$ remains. Separating creation and annihilation operators gives

$$e^{\eta a^\dagger-\eta^*a}=e^{-|\eta|^2/2}\,e^{\eta a^\dagger}e^{-\eta^*a}.$$

Let $C(\zeta)=\langle e^{\eta a^\dagger}e^{\zeta a}\rangle$ and $q=e^{-\hbar\omega/k_BT}$. The trace is cyclic, $a\rho=q\rho a$, and $ae^{\eta a^\dagger}=e^{\eta a^\dagger}(a+\eta)$. Therefore

$$\frac{dC}{d\zeta}=\langle e^{\eta a^\dagger}e^{\zeta a}a\rangle
=q\langle ae^{\eta a^\dagger}e^{\zeta a}\rangle
=q\left(\frac{dC}{d\zeta}+\eta C\right).$$

Solving for the derivative gives $dC/d\zeta=n\eta C$, where $n=q/(1-q)$ is the Bose occupation. Since $\rho$ is diagonal in the number of quanta, $C(0)=1$, so $C(-\eta^*)=e^{-n|\eta|^2}$. With $|\eta|^2=2S(1-\cos\omega t)$, the logarithm of the one-mode factor is

$$-S(2n+1)(1-\cos\omega t)-iS\sin\omega t.$$

Writing sine and cosine as exponentials and summing over modes yields

$$G(t)=\exp\sum_kS_k\left[(n_k+1)(e^{-i\omega_kt}-1)+n_k(e^{i\omega_kt}-1)\right].$$

The first term creates phonons and the second absorbs them. The cost now grows in proportion to the number of modes.

## Why the signal needs damping, and which kind

For a finite set of modes, $|G(t)|$ never falls below $\exp[-2\sum_kS_k(2n_k+1)]$, because $1-\cos\omega_kt\le2$. Cutting such a signal off at a finite time in general makes the transform ring: for the example below at 10 K, with 8192 points in a window of 4100.3 meV and no damping, the lowest value is $-6$ % of the highest. The exception is a grid on which every mode energy is a multiple of the energy step; there the undamped transform returns the stick spectrum. Broadening every line by a normalized Gaussian of standard deviation $\sigma$ multiplies the signal by a decaying factor:

$$G_\sigma(t)=G(t)e^{-\sigma^2t^2/(2\hbar^2)},\qquad
F(x)=\frac1{2\pi\hbar}\int_{-\infty}^{\infty}G_\sigma(t)e^{ixt/\hbar}dt.$$

A Lorentzian would also damp the signal, but its tails fall as $1/x^2$, so the integral of $xF$ would not converge absolutely. The mean over a symmetric window of width $W$ would approach its limit only as $1/W$ (in the example below, a half-width of 2 meV leaves an error of 0.2 meV at $W=4096$ meV), and the first-moment check would lose its sharpness.

The moments follow from short times. By definition of the cumulants $\kappa_m$ of $F$, $\ln G_\sigma=\sum_m\kappa_m(-it/\hbar)^m/m!$. The expansion

$$e^{\mp i\omega t}-1=\sum_{m\ge1}\frac{(\pm\hbar\omega)^m}{m!}\left(\frac{-it}{\hbar}\right)^m$$

gives the bracket $(n_k+1)+(-1)^mn_k$ at order $m$, so

$$\kappa_1=\sum_kS_k\hbar\omega_k,\qquad
\kappa_2=\sum_kS_k(2n_k+1)(\hbar\omega_k)^2+\sigma^2,\qquad
\kappa_3=\sum_kS_k(\hbar\omega_k)^3.$$

The mean does not depend on temperature. It equals $\sum_k\tfrac12\omega_k^2\Delta Q_k^2$, the relaxation energy in the ground state. Heating broadens the lineshape $F$ without moving its mean, within this model. The photon spectrum $E^3F$ introduced below does shift: in the six-mode example its mean $x$ falls from 124.3 meV at 10 K to 119.8 meV at 300 K. When $k_BT\gg\hbar\omega_k$ for all coupled modes, $2n_k+1\to2k_BT/\hbar\omega_k$ and $\kappa_2\to2k_BT\kappa_1+\sigma^2$, the classical width.

## What the discrete transform returns

Take $N$ times $t_n=n\Delta t$, with $n$ from $-N/2$ to $N/2-1$, and define

$$W=\frac{2\pi\hbar}{\Delta t},\qquad \Delta E=\frac WN,\qquad x_j=j\Delta E.$$

Then $x_jt_n/\hbar=2\pi jn/N$. An inverse fast Fourier transform (ifft) that contains the factor $1/N$ gives

$$F_j=\frac{\Delta t}{2\pi\hbar}\sum_nG_\sigma(t_n)e^{2\pi ijn/N}
=\frac{{\rm ifft}(G_\sigma)_j}{\Delta E},$$

because $N\Delta t/(2\pi\hbar)=1/\Delta E$. Indices $j\ge N/2$ stand for the negative energies $x_j-W$. The time $n=-N/2$ has no partner at $+N/2$, so $F_j$ carries an imaginary part set by $G_\sigma$ at the end of the range; the real part is taken.

The obvious check is the area. But $\sum_je^{2\pi ijn/N}$ equals $N$ for $n=0$ and vanishes for the other sampled $n$, so

$$\sum_jF_j\Delta E=G_\sigma(0)=1$$

for any window and any time range. This catches a wrong prefactor and is blind to poor sampling.

To see what sampling does, insert $G_\sigma(t_n)=\int F(x')e^{-ix't_n/\hbar}dx'$ and let $n$ run over all integers. The Poisson formula turns the sum of exponentials into a comb of delta functions:

$$F_j=\int F(x')\,\frac1W\sum_ne^{2\pi in(x_j-x')/W}dx'=\sum_mF(x_j+mW).$$

Intensity outside the window is folded back into it. If a weight $w$ beyond the upper edge is folded once, the mean changes by $-wW$. The first moment thus magnifies a faint tail by the full width of the window.

The tail can be bounded before the transform is made. For any $\theta>0$, the step function that selects $x>X$ is no larger than $e^{\theta(x-X)}$, so the weight beyond $X$ is at most $e^{-\theta X}\langle e^{\theta x}\rangle$. The average is $G_\sigma$ at $t=i\hbar\theta$:

$$w(X)\le\exp\left\{-\theta X+\frac{\sigma^2\theta^2}2+\sum_kS_k\left[(n_k+1)(e^{\theta\hbar\omega_k}-1)+n_k(e^{-\theta\hbar\omega_k}-1)\right]\right\}.$$

Minimizing the right side over $\theta$ gives a safe choice of $X=W/2$ for a wanted accuracy of the mean, provided the bound is small, so that repeated folding and the weaker tail at negative $x$ play no part. For the example below at 10 K and $X=1024$ meV the bound is $2.3\times10^{-7}$, about twenty times the true weight.

The other error comes from the finite number of times. The range ends at $|t|=\pi\hbar/\Delta E$, where the damping factor is $\exp[-\tfrac12(\pi\sigma/\Delta E)^2]$. If this is not small, the transform rings and can go negative, which a true lineshape cannot.

The design is then:

1. Choose $\sigma$, then $\Delta E$ so that the damping factor at the end is negligible.
2. Choose $W$ from the tail bound, and set $N=W/\Delta E$.
3. Evaluate $G_\sigma$, transform, and divide by $\Delta E$.
4. Check the area for the prefactor, the mean for the window, and the sign of $F$ for the time range.
5. Integrate the zero-phonon line over several $\sigma$, provided that no sideband lies there.

## A six-mode example

The example takes $E_{\rm ZPL}=1.35$ eV, $\sigma=2$ meV and six effective modes:

| $\hbar\omega_k$ (meV) | $S_k$ | $n_k$ at 300 K |
|---:|---:|---:|
| 37 | 0.80 | 0.314 |
| 46 | 0.50 | 0.203 |
| 63 | 0.40 | 0.096 |
| 76 | 0.45 | 0.056 |
| 97 | 0.20 | 0.024 |
| 105 | 0.15 | 0.018 |

The total coupling is $S=2.50$, and the total displacement $(\sum_k\Delta Q_k^2)^{1/2}$ is 0.635 amu$^{1/2}$ Å. The expected mean is

$$29.60+23.00+25.20+34.20+19.40+15.75=147.15\ {\rm meV}.$$

With $W=4096$ meV and $N=8192$, the energy step is 0.5 meV and the time step 1.01 fs. The exponent of the damping at the end of the range is $-\tfrac12(4\pi)^2\approx-79$. The transform gives an area of 1 and a mean of 147.15 meV at both 10 K and 300 K. The standard deviation rises from 99.4 to 108.4 meV.

An independent calculation tests the generating function and the transform. Each pair of displaced oscillators was diagonalized on a coordinate grid, and the transition probabilities were taken from wavefunction overlaps. At 300 K, for 41 times between 0 and 200 fs, they reproduce each one-mode factor of $G$ to $1.6\times10^{-13}$. Combined over the six modes and broadened by the same Gaussian, they agree with the transform at every energy to about $10^{-13}$ of the peak height, at both temperatures. This tests the algebra and the numerics, not the harmonic model.

The 10 K curve can be read by hand. The zero-phonon peak has height $e^{-2.5}/(\sigma\sqrt{2\pi})=0.0164$ per meV. At $x=37$ meV one phonon gives 0.80 times this, or 0.0131 per meV. At 74 meV, two such phonons contribute $0.80^2/2=0.32$, and the 76 meV mode, one $\sigma$ away, contributes $0.45e^{-1/2}=0.27$. Their sum times the zero-phonon height is 0.0097 per meV, as computed.

Three deliberately poor grids, all at 10 K with $\sigma$ unchanged, show the failures:

- **Window of 256 meV, same energy step.** The area is still 1, but the mean is 7.2 meV instead of 147.15 meV.
- **Window of 2048 meV, same energy step.** The mean is wrong by $-2.4\times10^{-5}$ meV. Dividing by $-2048$ meV gives a folded weight of $1.2\times10^{-8}$. That is harmless for a plot, yet visible in the first moment.
- **Energy step of 4 meV, window of 2048 meV.** The damping at the end of the time range is only $e^{-(\pi/2)^2/2}=0.29$. The area is still 1, but the lowest value is $-5.2$ % of the highest.

## The zero-phonon weight and its thermal trap

To isolate the zero-phonon transition, expand the exponential for one mode. The term with $j$ phonons created and $j$ absorbed does not oscillate in time. The sum of these terms is

$$e^{-S(2n+1)}\sum_{j=0}^{\infty}\frac{[S(n+1)]^j[Sn]^j}{(j!)^2}
=e^{-S(2n+1)}I_0\!\left(2S\sqrt{n(n+1)}\right),$$

where $I_0$ is the modified Bessel function. At zero temperature $n=0$, and the product over modes is $e^{-\sum_kS_k}$. Here this is 8.21 %, and integrating the 10 K spectrum over $|x|\le12$ meV gives the same value.

At 300 K the product of the exponentials alone is 3.52 %. The Bessel factors multiply it by 1.40, which gives 4.94 %. The larger number belongs to the discrete model, in which a mode can absorb and emit the same quantum. In a crystal each effective mode stands for a band. Split it into $M$ modes of coupling $S/M$ at slightly different frequencies; at equal frequencies $G(t)$, and with it the weight at $x=0$, would not change. Since $I_0(u)\approx1+u^2/4$ for small $u$, its factor becomes

$$\left[I_0\!\left(\frac{2S}M\sqrt{n(n+1)}\right)\right]^M\approx1+\frac{S^2n(n+1)}M\to1.$$

For $M=100$ the product over all six bands is 1.004. The sharp line then has the continuum weight $\exp[-\sum_kS_k(2n_k+1)]$. The exchange of quanta between neighbouring modes of a band lands at their energy difference and forms a pedestal around the line.

Integration over $|x|\le12$ meV at 300 K gives 6.5 %, more than either value. (The grid sum, which counts both end points in full, gives 6.53 %; the spectrum is not zero at the edges, so the third digit depends on how they are treated.) The excess over 4.94 % comes from transitions that change at least two modes, such as emission into the 46 meV mode with absorption from the 37 meV mode, at $x=9$ meV. A window that works at 10 K therefore fails at 300 K. The continuum weight should be taken from its formula.

## From lineshape to collected photons

The spontaneous photon rate per unit energy is proportional to $E^3F$ at constant refractive index: the density of photon states supplies $E^2$ and the squared field per photon supplies $E$. This favours the zero-phonon line, which lies at higher energy than most of the sideband. With $\bar E=E_{\rm ZPL}-\kappa_1$ and $y=x-\kappa_1$,

$$\langle E^3\rangle=\langle(\bar E-y)^3\rangle=\bar E^3+3\bar E\kappa_2-\kappa_3.$$

The line share rises by nearly $E_{\rm ZPL}^3/\langle E^3\rangle$. Here $\bar E=1202.85$ meV, so $(1350/1202.85)^3=1.414$. The variance term raises the denominator by $3(99.4/1202.85)^2=2.0$ %, and $\kappa_3$ is negligible. The factor is 1.39, and the share at 10 K becomes 11.4 % of the photons. A photon count must therefore be divided by $E^3$ before its line share is compared with $e^{-S}$.

Per unit wavelength there is a further factor $|dE/d\lambda|=E^2/(hc)$. The zero-phonon line lies at 918 nm and the highest sideband maximum at 944 nm. The mean lineshape energy, 1.203 eV, corresponds to 1031 nm. A filter a few nanometres wide and centred on the line thus rejects most of the light even at 10 K.

## Against a real centre, and what is left out

The parameters are round values in the regime of the negatively charged silicon vacancy in 4H-SiC, whose zero-phonon lines lie roughly between 860 and 920 nm and carry somewhat less than a tenth of the emission. The six modes are not a computed phonon spectrum. The number to set beside a measured photon share is the 11.4 % found above, and it lies above the quoted range. It is set by the choice of $S$: with all six couplings scaled together, a photon share of 8 % needs $S\approx2.9$, for which $e^{-S}$ is 5.5 %. The broadening of 2 meV is far larger than the low-temperature linewidth of a good sample. It changes the height of the line, not its weight.

At room temperature, replacing the isolated modes by bands lowers the weight of the sharp line from 4.9 % to 3.5 %. The difference moves into the pedestal, which the 2 meV broadening or a filter a few nanometres wide hardly separates from the line: for flat bands 10 meV wide, 4.7 % still lies within $|x|\le4$ meV (about 5 nm) before broadening and 4.5 % after it, against 5.1 % and 4.9 % for the isolated modes. In a real centre the line itself also broadens strongly at 300 K through coupling beyond the linear term, which this model leaves out. Heating itself matters more, since the 10 K weight is 8.2 %.

Two other assumptions were sized at 10 K. If the excited-state frequencies are a factor $r$ times those of the ground state, with $\Delta Q_k$ and the ground-state frequencies held fixed, the overlap of two Gaussian ground states gives each mode the zero-phonon weight

$$\frac{2\sqrt r}{1+r}\exp\left(-\frac{2S_kr}{1+r}\right).$$

For $r=0.95$ the total is 8.7 % instead of 8.2 %, and the mean moves by only 0.3 meV.

Next, let the dipole vary as $1+\alpha q$ along the 37 meV mode, where $q$ is the displacement from the excited-state minimum in units of the zero-point rms amplitude. The product of the two Gaussians is centred midway between the minima, at $q=\sqrt{S_k}$, while the total strength is $\langle(1+\alpha q)^2\rangle=1+\alpha^2$. The line weight is therefore multiplied by $(1+\alpha\sqrt{S_k})^2/(1+\alpha^2)$. For $\alpha=\pm0.05$ the factors are 1.09 and 0.91, so the weight is 8.9 % or 7.5 %. Both the softening and the dipole slope are assumed sizes, not properties computed for the vacancy.

Mode mixing, anharmonicity, vibronic mixing of nearby excited states and the dispersion of the refractive index are not included. Where the first three are strong, the closed form of $G(t)$ no longer holds. The folding at the edges of the window, and the requirement that the signal be negligible at the end of the time range, remain for whatever correlation function replaces it, because they rest on the Fourier transform. Added damping can be dropped only where the function becomes negligible by itself. Bands alone do not ensure this. In the harmonic model $|G|$ then levels off at the zero-phonon weight $\exp[-\sum_kS_k(2n_k+1)]$, which at 10 K is 0.082 for $S=2.5$ and $4.5\times10^{-5}$ for $S=10$. Such a constant remainder does not ring, but it puts the line into the single grid point $x=0$, with a height proportional to $1/\Delta E$. The tail bound and the expected mean must then be found anew from that function. The main values are in the numerical output below.

## Calculated quantities

```
mode meV | S | dQ amu^0.5 angstrom | n at 300 K
  37 | 0.80 | 0.4252 | 0.3141
  46 | 0.50 | 0.3015 | 0.2030
  63 | 0.40 | 0.2304 | 0.0958
  76 | 0.45 | 0.2225 | 0.0558
  97 | 0.20 | 0.1313 | 0.0240
 105 | 0.15 | 0.1093 | 0.0175
total S: 2.50
total dQ: 0.6351 amu^0.5 angstrom
ZPL energy: 1.350 eV
Gaussian sigma: 2.0 meV
temperatures: 10 K and 300 K
energy window: 4096 meV; points: 8192
energy step: 0.50 meV
time step: 1.0097 fs
time half-range: 4.1357 ps
largest generating-function error: 1.6e-13
10 K area: 1.0000000000
10 K mean x: 147.150000 meV
10 K standard deviation: 99.396 meV
10 K error / peak: 7.6e-14
300 K area: 1.0000000000
300 K mean x: 147.150000 meV
300 K standard deviation: 108.351 meV
300 K error / peak: 1.1e-13
sum S*hbar*omega: 147.150000 meV
10 K ZPL weight, integrated: 8.20850 %
exp(-S): 8.20850 %
ZPL integration half-width: 12 meV
x meV | F 10 K FFT | F 10 K explicit | F 300 K FFT (1/meV)
  0 | 0.0163736 | 0.0163736 | 0.0100281
 37 | 0.0130992 | 0.0130992 | 0.0099528
 74 | 0.0097088 | 0.0097088 | 0.0079238
147 | 0.0038723 | 0.0038723 | 0.0039800
200 | 0.0024336 | 0.0024336 | 0.0023782
256 meV window: area 1.00000000, mean 7.201 meV
2048 meV window: error of mean -2.42e-05 meV
4 meV step: area 1.00000000, min/max -0.0521
300 K continuum ZPL weight: 3.518 %
300 K same-mode exchange factor: 1.4031
300 K no-net-quanta weight: 4.936 %
300 K weight in ZPL window: 6.529 %
exchange factor, each mode split in 100: 1.00356
10 K ZPL photon share with E^3: 11.376 %
ZPL wavelength: 918.40 nm
highest sideband, photons per nm: 944.28 nm
mean lineshape energy: 1.20285 eV
wavelength at that energy: 1030.75 nm
excited/ground frequency 0.95: ZPL 8.735 %
same frequency change: mean x 147.429 meV
dipole slope +/-0.05 per zero-point rms, 37 meV mode:
  ZPL weight factors 1.0887, 0.9103
```
